# The least work of bond rupture in a low-k dielectric

## The problem

A crack runs through a dry organosilicate film, a low-k dielectric held together by a network of Si–O bonds. Each square centimetre of crack cuts $5\times10^{14}$ bonds, and separating one bond completely costs $D=4.5$ eV, measured from the bottom of its energy well. How much mechanical work must be supplied per unit area of crack, and what does that number leave out?

Crack area means the projected area of the cut, counted once, although the cut creates two faces. $N$ is the number of bonds actually broken per unit crack area. Until the variations, broken bonds do not re-form and the surroundings supply no chemical energy. Lengths are in nm and energies in eV. Where a force law is needed, use the Morse energy

$$V(x)=D\,(1-e^{-ax})^2,\qquad a=20\ \text{nm}^{-1},$$

where $x$ is the stretch beyond the equilibrium length. The bond length is $\ell=0.16$ nm and the temperature of use is 400 K. These are round model values.

**(a)** For randomly oriented bonds with $n$ bonds per unit volume, how many does a flat plane cut per unit area? Compare the given count with that of dense silica.

**(b)** Find the least work $\Gamma_0$ per crack area, in eV/nm² and J/m², and the share of each face.

**(c)** Find the largest traction (force per area) the bonds can carry if all are pulled together. Does $\Gamma_0$ fix it?

**(d)** In a real crack the bonds open one row after another. Show, for a membrane peeled off a layer of bonds, that the energy needed per area is unchanged.

**(e)** A bond is pulled slowly through a chain of $m$ elastic links, each of stiffness $2Da^2$. Ignore thermal hops over energy barriers. When does the bond snap, and what work is needed for $m=4$ and $m=20$?

**(f)** Estimate the corrections from zero-point motion, temperature and dispersion attraction between the faces.

## Hints

**(a)** A bond at angle $\theta$ to the plane's normal spans a height $\ell|\cos\theta|$. Where must its centre lie for the plane to cut it?

**(b)** Work is the integral of force over stretch, and the force is $V'(x)$.

**(c)** Write $u=e^{-ax}$ and maximize a quadratic.

**(d)** Balance the membrane's curvature force against the bond force, then multiply by the slope. Separately, find how the membrane's energy changes when its free length grows at fixed lift.

**(e)** Hold the grip still and ask whether the balance point reached by slow pulling is still a minimum of the total energy in $x$. At a snap the energy drops while the grip does no work.

**(f)** For the zero-point energy, try a ground state whose logarithmic derivative is a constant plus a multiple of $e^{-ax}$. For dispersion, add the pair energies $-C/r^6$ between two half-spaces.

## Full solution

### (a) Counting the bonds

The plane cuts a bond if the bond's centre lies within $\ell|\cos\theta|/2$ on either side. Per unit area, the centres that qualify fill a volume $\ell|\cos\theta|$. Averaging over directions gives

$$N=n\ell\,\langle|\cos\theta|\rangle .$$

For random directions, $c=\cos\theta$ is uniformly distributed between $-1$ and $1$, so $\langle|c|\rangle=\int_0^1 c\,dc=1/2$ and

$$N=\frac{n\ell}{2}.$$

The given count is $N=5$ nm⁻², since 1 cm² is $10^{14}$ nm². It corresponds to $n=2N/\ell=10/0.16=62.5$ nm⁻³. As a test, a million bonds with random centres and directions were placed around a plane at this density; the count was 4.995 nm⁻².

Silica has four Si–O bonds per SiO₂ unit. At a rough density of 2.2 g/cm³ this makes 88.2 bonds per nm³, and a flat plane cuts $88.2\times0.08=7.06$ nm⁻². The given count is 0.71 of that. This alone does not show that the film's network is thinner: even in dense silica, a real crack need not be flat and may seek out places with fewer bonds. The plane count is therefore only an estimate of $N$. The results below use $N$ as given.

### (b) The least work

Pull one bond so slowly that the applied force balances the bond force at every stretch. The work is

$$w=\int_0^\infty V'(x)\,dx=V(\infty)-V(0)=D-0=D .$$

The shape of $V$ between its end points has dropped out. With $N$ bonds per area,

$$\Gamma_0=ND=5\times4.5=22.5\ \text{eV/nm}^2 .$$

One eV/nm² is $1.602\times10^{-19}$ J divided by $10^{-18}$ m², or 0.1602 J/m². Hence

$$\Gamma_0=22.5\times0.1602=3.6\ \text{J/m}^2 .$$

Two faces share this work, so each accounts for $\gamma=\Gamma_0/2=1.8$ J/m². Confusing $\gamma$ with $\Gamma_0$ changes the fracture energy by a factor of two.

Why is this the least work? Let $W$ be the work done on the film and $Q$ the heat it gives off, both per area. Energy conservation reads $W=\Delta E+Q$. In a film that is free of stress before and after, the broken bonds account for $\Delta E=ND$. If it also starts cold and at rest, it has no thermal energy to contribute, so $Q\ge0$ and $W\ge ND$. A film under tension can pay part or all of this cost from its stored elastic energy, and less work is then needed from outside. Equality needs a path without dissipation. The temperature correction is estimated in (f).

### (c) Strength is a separate property

With $u=e^{-ax}$, the Morse force is

$$V'(x)=2D(1-u)\,au=2Da\,(u-u^2).$$

The bracket is largest where $1-2u=0$. There $u=1/2$, the stretch is $x=\ln2/a=0.0347$ nm, and the force is

$$F_{\max}=2Da\left(\tfrac12-\tfrac14\right)=\frac{Da}{2}=45\ \text{eV/nm}.$$

If every bond lies along the pull, the peak traction is $NF_{\max}=225$ eV/nm³, or 36 GPa. Randomly directed bonds, as in (a), do not all pull straight back or peak at the same opening, so their largest traction is lower.

Now take another law with the same well depth,

$$V_2(x)=D\,[1-(1+bx)e^{-bx}],\qquad V_2'(x)=Db^2x\,e^{-bx},$$

with $b=30$ nm⁻¹. Its force peaks where $1-bx=0$, at the value $Db/e$, with $e$ the base of natural logarithms. The peak traction is then 39.8 GPa. Numerical integration of either force gives 4.50000 eV. The work therefore does not fix the traction. It fixes only the area under the force curve, so for a given shape of curve a shorter range means a higher peak.

These tractions describe a flawless plane whose bonds all stretch together. They do not predict the strength of a film containing pores and cracks, where stress concentrates on a few bonds at a time.

### (d) Bonds that open in sequence

Consider a membrane under constant tension $T$ per unit width, attached to a rigid base by the bonds. One end has been lifted and the debonded part rises with small slope $s$. The model isolates the sequence of opening; $T$ is not the film's actual stress.

**Energy released.** Let the free part have length $L$ and its end be held at height $H$. Lifting has lengthened the membrane, at an energy cost per width of

$$U=T\left(\sqrt{L^2+H^2}-L\right)\approx\frac{TH^2}{2L},$$

where the approximation holds for $H\ll L$. If the crack advances at fixed $H$, the grip does no work, and the energy released per area is

$$G=-\frac{\partial U}{\partial L}=\frac{TH^2}{2L^2}=\frac{Ts^2}{2},\qquad s=\frac HL .$$

**Energy needed.** Let $y$ run along the base and $u(y)$ now denote the membrane's height, which equals the bond stretch. For small slopes the upward force per area from curvature is $Tu''$, and the bonds pull down with $NV'(u)$. Balance requires

$$Tu''=NV'(u).$$

Multiply by $u'$. The left side becomes $\frac{d}{dy}(Tu'^2/2)$ and the right side $\frac{d}{dy}[NV(u)]$. Far inside the bonded region $u$, $u'$ and $V$ all vanish, so the integration constant is zero:

$$\frac T2u'^2=NV(u).$$

Far on the open side $V\to D$ and $u'\to s$, so

$$G=\frac{Ts^2}{2}=ND=\Gamma_0 .$$

Neither $T$ nor the shape of $V$ appears. Solving the profile equation numerically for both force laws, each at $T=4500$ and $45000$ eV/nm², gave $Ts^2/2=22.5000$ eV/nm² in all four cases. The slopes are 0.1 and 0.03, small as assumed.

The derivation smears the bonds into a continuous layer. That is justified when the opening zone spans many bond spacings. For a sharper crack tip the discrete rows matter: the crack can stick at a release somewhat above $ND$, and the excess becomes heat when it moves on. The energy balance in (b) still holds.

### (e) Where dissipation enters

Links in series share the same force and their extensions add, so $m$ links have stiffness $k=2Da^2/m$. One link has $2\times4.5\times400=3600$ eV/nm², the stiffness of the Morse bond at its minimum. With the grip displaced by $\Delta$, the energy is

$$E(x,\Delta)=V(x)+\tfrac12k(\Delta-x)^2 .$$

Setting $\partial E/\partial x=0$ gives force balance, $V'(x)=k(\Delta-x)$. The balance is stable if $\partial^2E/\partial x^2=V''(x)+k>0$. With $u=e^{-ax}$ as in (c), $du/dx=-au$, so

$$V''=2Da(1-2u)(-au)=2Da^2(2u^2-u).$$

The bracket is smallest where $4u-1=0$; at $u=1/4$ it equals $-1/8$, so the most negative curvature is $-Da^2/4$. The bond opens smoothly if

$$k\ge\frac{Da^2}{4}=450\ \text{eV/nm}^2,\qquad\text{that is}\qquad m\le8 .$$

At equality the stability is lost at a single point, without a jump.

**Four links.** Here $k=900$ eV/nm² and there is no snap. The chain ends relaxed and the bond open. Adding up force times grip displacement along the path gives 4.50 eV, equal to $D$: energy stored in the chain has been returned.

**Twenty links.** Here $k=180$ eV/nm². Stability ends where $V''=-k$:

$$2u^2-u+\frac1{20}=0,\qquad u=\frac{1+\sqrt{1-8/20}}4=0.444 .$$

The larger root is taken because $u$ falls from 1 as the bond opens. The stretch is $x=0.0406$ nm and the force is $180\,(u-u^2)=44.4$ eV/nm, just past the peak. The chain is extended by $44.4/180=0.247$ nm. The energy before the snap is

$$4.5\,(1-0.444)^2+\tfrac12(180)(0.247)^2\approx1.393+5.483=6.876\ \text{eV},$$

where the terms were computed before $u$ and the extension were rounded. In short,

$$E_{\text{before}}\approx6.88\ \text{eV}.$$

At the same grip position the next stable balance has $x=0.2841$ nm. The bond is then almost fully open, the chain almost slack, and the energy 4.47 eV. The drop, computed before rounding, is $Q=2.405$ eV. If the motion dies out and its energy is not recovered, this becomes heat. Further slow pulling brings the energy to $D$, so the total work is

$$W=D+Q=4.5+2.405\approx6.91\ \text{eV}.$$

Summing force times displacement along the simulated path, jump included, gives 6.906 eV. If every broken bond were loaded through such a chain, the work per area would be 5.5 J/m² instead of 3.6. Both numbers leave out thermal hops. At 400 K a slowly pulled bond can cross the barrier well before stability ends, when the chain stores less energy, and the loss can then be much smaller. The bond energy is the same in both cases; the longer chain stores energy that it cannot return smoothly.

The links were kept harmonic. At the peak force such a link holds $F_{\max}^2/(4Da^2)=D/16=0.281$ eV. A Morse link carrying that force would hold $V(\ln2/a)=D/4=1.125$ eV, four times as much. Network bonds that soften under load can therefore store more than this chain does. The limit $m\le8$ also belongs to harmonic links: a Morse link has no stiffness left at the peak force, so a chain of such links can snap even when it has fewer than eight.

### (f) Three small corrections

**Zero-point motion.** A bond starts slightly above the bottom of its well. In atomic units ($\hbar=1$), seek a ground state with $\psi'/\psi=-(c-gu)$, where $u=e^{-ax}$ again. Differentiating, with $u'=-au$, gives

$$\frac{\psi''}{\psi}=(c-gu)^2-agu=c^2-(2c+a)gu+g^2u^2 .$$

The Schrödinger equation for reduced mass $\mu$ requires $\psi''/\psi=2\mu(V-E)$, and $V=D-2Du+Du^2$. Matching powers of $u$:

$$g^2=2\mu D,\qquad(2c+a)g=4\mu D=2g^2,\qquad c^2=2\mu(D-E).$$

The second relation gives $c=g-a/2$. This is positive here, so $\psi$ decays at large stretch; it also vanishes under strong compression and has no node, as a ground state must. The third relation gives

$$E_0=D-\frac{(g-a/2)^2}{2\mu}=\frac{ag}{2\mu}-\frac{a^2}{8\mu}=\frac\omega2-\frac{\omega^2}{16D},\qquad\omega=a\sqrt{\frac{2D}{\mu}} .$$

For an isolated Si–O pair of masses this is 0.0605 eV. If that energy is released when the bond opens, the work falls by $5\times0.0605\times0.1602\approx0.05$ J/m².

**Temperature.** At 400 K, $k_BT=0.0345$ eV. One $k_BT$ per bond amounts to 0.03 J/m². This sets the scale of the thermal correction for each vibration that changes markedly; it is not a calculated shift. Heat can also help bonds over barriers. This can let a crack held up by such barriers creep forward when the energy released exceeds the floor, and it can reduce the snapping loss found in (e).

**Dispersion.** Faces without bonds between them still attract. Let each half-space hold $\rho$ atoms per volume, with a gap $d$. For two atoms at vertical separation $z$, integrating over the horizontal distance $q$ gives

$$\int_0^\infty\frac{2\pi q\,dq}{(q^2+z^2)^3}=\frac{\pi}{2z^4}.$$

Pairs with separation $z$ can be placed in a range of heights $z-d$, so the attraction energy per area has magnitude

$$C\rho^2\int_d^\infty(z-d)\frac{\pi}{2z^4}\,dz=\frac{\pi C\rho^2}{2}\left(\frac1{2d^2}-\frac1{3d^2}\right)=\frac{A}{12\pi d^2},\qquad A=\pi^2C\rho^2 .$$

With assumed values $A=0.4$ eV and $d=0.165$ nm this adds 0.06 J/m². Part of it may already be contained in $D$.

Each of these estimates is below 2% of $\Gamma_0$, counting one $k_BT$ per bond for the thermal one. The bond count and the chemistry matter far more.

### Beside a real film

Organosilicate low-k films typically have fracture energies of a few J/m², as a rough size, so 3.6 J/m² lies in the right range. That agreement does not validate the model: a measured value also contains dissipation, the bond count differs between films, and $D$ is a round value that was not computed for this network. It may well be low: splitting an Si–O bond of a siloxane bridge into two radicals can cost more than 5 eV, and the floor rises in proportion to $D$. Pores and methyl groups, which end the network instead of linking it, lower the count. At fixed $D$, halving $N$ halves the floor to 1.8 J/m². Of the assumptions varied here, dryness changes the floor most; the dissipation added above the floor depends on how the bonds are loaded and can be of similar size. Moisture can reach cracks in processing and service, and the second variation shows how far it could move the number.

## Variation 1: tilted facets and partial rebonding

*The crack follows facets tilted by 30° to its mean plane, with 5 bonds per nm² of facet. Separately, on a flat crack, new bonds form within the faces, in total one for every five broken, each returning the full $D$. How does the work change in each case?*

A facet of true area $S$ projects onto $S\cos30^\circ$. The count per projected area rises by $1/\cos30^\circ=1.155$, and the work rises by $0.155\times3.6\approx0.56$ J/m². The rule $\Gamma_0=ND$ is untouched; $N$ has changed.

Rebonding returns $0.20\times3.6\approx0.72$ J/m². The required work falls by this amount if the returned energy helps to open the next bonds. If the bonds re-form well behind the crack tip and the energy turns into heat there, the crack must still be supplied with the full 3.6 J/m². The final energy of the faces alone does not decide between these cases.

## Variation 2: a wet crack

*Water reacts at the crack tip. Each Si–O–Si bridge and one water molecule become two Si–OH groups. Assume that a net 0.3 eV per site must still be supplied. What is the new floor?*

The reaction breaks an Si–O bond and an O–H bond, and makes one of each. The new bonds repay most of the cost of the old ones, so the net energy can be far below $D$. The figure of 0.3 eV is an assumed remainder. The energy balance gives

$$\Gamma_{\text{wet}}=5\times0.3\times0.1602=0.24\ \text{J/m}^2,$$

which is 3.36 J/m² below the dry value. This is the largest change in the floor estimated here, and it limits the word "must" in the opening question: $ND$ is required when mechanical work alone pays for the bonds.

The wet floor is not a prediction that a film will crack at 0.24 J/m². Water must reach the tip, the reaction has a barrier, and attraction between the hydroxylated faces and dissipation in the film can add to the work. Between the two floors, growth is possible only if the energy released also covers any such extra costs; transport and reaction rates then decide how fast it goes. The values behind these estimates are listed in the numerical output.

## Table of computed values

```
INPUTS
bonds broken per area            5.0e+14 1/cm2
same, per nm2                    5.00 1/nm2
energy per bond D                4.50 eV
Morse range parameter a          20.0 1/nm
bond length                      0.16 nm
temperature of use               400 K
MAIN RESULT
one eV/nm2 equals                0.1602 J/m2
work per crack area              22.50 eV/nm2
work per crack area              3.605 J/m2
share of each face               1.802 J/m2
COUNTING
bond volume density needed       62.5 1/nm3
plane count, random bonds        4.995 1/nm2
silica mass density (rough)      2.2 g/cm3
silica bond volume density       88.2 1/nm3
silica plane count               7.06 1/nm2
film count / silica count        0.71
FORCE LAW AND CRACK TIP
work integral, Morse             4.50000 eV
second law range parameter       30.0 1/nm
work integral, second law        4.50000 eV
peak force per bond              45.00 eV/nm
stretch at peak force            0.0347 nm
peak traction, Morse             36.0 GPa
peak traction, second law        39.8 GPa
membrane release, lowest         22.5000 eV/nm2
membrane release, highest        22.5000 eV/nm2
DISSIPATION BY SNAPPING
stiffness of one link            3600 eV/nm2
least stiffness, no snap         450 eV/nm2
chain stiffness, 4 links         900 eV/nm2
chain stiffness, 20 links        180 eV/nm2
grip work, 4 links               4.500 eV
grip work, 20 links              6.906 eV
heat Q from energy drop          2.405 eV
bond stretch before snap         0.0406 nm
bond stretch after snap          0.2841 nm
work per area, 20 links          5.53 J/m2
stored per harmonic link         0.281 eV
stored per Morse link            1.125 eV
NEGLECTED EFFECTS
zero-point energy per bond       0.0605 eV
zero-point change                -0.049 J/m2
kT at temperature of use         0.0345 eV
size of one kT per bond          0.028 J/m2
assumed Hamaker constant         0.40 eV
assumed contact distance         0.165 nm
dispersion change                +0.062 J/m2
assumed facet angle              30 degrees
facet change                     +0.56 J/m2
assumed rebonded fraction        0.20
rebonding change                 -0.72 J/m2
assumed net energy with water    0.30 eV
floor with water                 0.24 J/m2
water change                     -3.36 J/m2
```
